# Two-centre localised resolution of identity and Dunlap's robust correction: a numerical check

```python
# Two-centre localised resolution of identity (Coulomb metric), units hartree (Eh) and bohr (a0).
# (f|g) Coulomb product; rho_ij = phi_i phi_j; fit_ij uses auxiliary functions P on the atoms of
# i and j only; delta = rho - fit. G=(ij|kl), B=(P|ij), V=(P|Q), C = fit coefficients.
# Under test:  G - C'VC = (delta|fit') + (fit|delta') + (delta|delta')   [non-robust, linear]
#              G - (B'C + C'B - C'VC) = (delta|delta')                   [Dunlap robust, quadratic]
# plus selection rule, bounds, relation to the global fit, spectra, exchange/Coulomb energies,
# and a solvable s-Gaussian model with F(r) = erf(mu r)/r, mu^2 = alpha, x = mu^2 d^2.
import numpy as np
import sympy as sp
from math import erf, exp, pi, sqrt, log, sin, cos, radians
from scipy.constants import physical_constants
from pyscf import gto, scf, df, dft

EV = physical_constants['Hartree energy in eV'][0]

def atom_of(m):
    sl = m.aoslice_by_atom()[:, 2:]
    return np.concatenate([np.full(b - a, n) for n, (a, b) in enumerate(sl)])

def pair_sets(mol, aux):
    i, j = np.tril_indices(mol.nao)
    at, ax = atom_of(mol), atom_of(aux)
    sets = [frozenset((int(at[a]), int(at[b]))) for a, b in zip(i, j)]
    return sets, {s: np.where(np.isin(ax, list(s)))[0] for s in set(sets)}

def local_fit(metric, rhs, sets, idx):
    C = np.zeros_like(rhs)
    for s, p in idx.items():
        cols = [n for n, t in enumerate(sets) if t == s]
        C[np.ix_(p, cols)] = np.linalg.solve(metric[np.ix_(p, p)], rhs[np.ix_(p, cols)])
    return C

def integrals(mol, aux):
    B = np.ascontiguousarray(df.incore.aux_e2(mol, aux, 'int3c2e', aosym='s2ij').T)
    return mol.intor('int2e', aosym='s4'), B, aux.intor('int2c2e')

# ---------------- solvable model, computed from Gaussian integrals ----------------
alpha = 1.0
mu = sqrt(alpha)

def model(d, R):
    atoms = [('H', (0, 0, -d/2)), ('H', (0, 0, d/2)), ('H', (R, 0, -d/2)), ('H', (R, 0, d/2))]
    mol = gto.M(atom=atoms, unit='Bohr', basis={'H': [[0, [alpha, 1.0]]]}, verbose=0)
    aux = gto.M(atom=atoms, unit='Bohr', basis={'H': [[0, [2*alpha, 1.0]]]}, verbose=0)
    G, B, V = integrals(mol, aux)
    C = local_fit(V, B, *pair_sets(mol, aux))
    nr = C.T @ V @ C
    rob = B.T @ C + C.T @ B - nr
    a, b = 1, 8                      # packed indices of the two two-centre products
    charge = (pi/alpha)**0.75        # integral of a normalised s Gaussian of exponent 2 alpha
    S = mol.intor('int1e_ovlp')[0, 1]
    return dict(S=S, c=C[0, a]*charge, q=S - C[:, a].sum()*charge, n2=(G - rob)[a, a],
                lin=(B.T @ C - nr)[a, b], enr=(G - nr)[a, b], erob=(G - rob)[a, b], G=G[a, b])

F0 = 2*mu/sqrt(pi)
Fr = lambda r: erf(mu*r)/r
R1 = 3.0
z = sp.symbols('z')
Fz = sp.erf(mu*sp.sqrt(R1**2 + z**2))/sp.sqrt(R1**2 + z**2)
Fv, Fzz, Fz4 = [float(sp.diff(Fz, z, n).subs(z, 0)) for n in (0, 2, 4)]
k_lin = -(mu**2*Fv/12 + Fzz/8)
k_quad = mu**4*Fv/144 + mu**2*Fzz/48 + Fz4/64
print(f"model: alpha = {alpha} a0^-2, R = {R1} a0, F(0) = {F0:.6f} Eh")
print(f"F(R) = {Fv:.6f} Eh, F_zz = {Fzz:.6f} Eh/a0^2, F_zzzz = {Fz4:.6f} Eh/a0^4")
print(f"bracket linear = {k_lin:.6f} Eh/a0^2, bracket quadratic = {k_quad:.6f} Eh/a0^4")
d0 = 0.5
m = model(d0, R1)
S0 = exp(-alpha*d0**2/2)
c0 = S0*Fr(d0/2)/(F0 + Fr(d0))
assert abs(m['S'] - S0) < 1e-12 and abs(m['c'] - c0) < 1e-10
assert abs(m['n2'] - S0**2*(F0 - 2*Fr(d0/2)**2/(F0 + Fr(d0)))) < 1e-12
print(f"d = {d0} a0: F(d/2) = {Fr(d0/2):.6f} Eh, F(d) = {Fr(d0):.6f} Eh")
print(f"  S = {m['S']:.6f}, c = {m['c']:.6f}, q_delta = {m['q']:.6f}, |delta|^2 = {m['n2']:.4e} Eh")
print(f"  exact = {m['G']:.6f} Eh, (delta|fit') = {m['lin']:.4e} Eh")
print(f"  exact-nonrobust = {m['enr']:.4e} Eh = {m['enr']*EV:.4e} eV")
print(f"  exact-robust = {m['erob']:.4e} Eh = {m['erob']*EV:.4e} eV")
res, dev = [], []
for d in (0.1, 0.05):
    m = model(d, R1)
    S, x = exp(-alpha*d*d/2), alpha*d*d
    pred = np.array([-S*x/12, 11/360*S*S*F0*x*x, S*S*d**2*k_lin, S*S*d**4*k_quad])
    got = np.array([m['q'], m['n2'], m['lin'], m['erob']])
    res.append(m)
    dev.append(got/pred - 1)
    print(f"d = {d} a0: |delta|^2 = {m['n2']:.4e}, err nonrob = {m['enr']:.4e}, err rob = {m['erob']:.4e} Eh")
    print("  integral/leading formula (q, |delta|^2, linear, quadratic):", np.round(got/pred, 5))
assert np.all(np.abs(dev[1]) < 0.01)            # corrections are O(x), x = 0.0025
for k in (0, 2, 3):
    assert 3 < dev[0][k]/dev[1][k] < 5
lognorm = 0.5*log(res[0]['n2']/res[1]['n2'])
s_nr = log(res[0]['enr']/res[1]['enr'])/lognorm
s_rob = log(res[0]['erob']/res[1]['erob'])/lognorm
assert abs(s_nr - 1) < 0.02 and abs(s_rob - 2) < 0.02
print(f"slope of ln|error| vs ln|delta|: nonrobust = {s_nr:.4f}, robust = {s_rob:.4f}")
R2 = 40.0
m = model(d0, R2)
mono_lin, mono_quad = m['q']*(m['S'] - m['q'])/R2, m['q']**2/R2
assert abs(m['lin']/mono_lin - 1) < 5e-3 and abs(m['erob']/mono_quad - 1) < 5e-3  # quadrupole ~1/R^2
print(f"R = {R2} a0, d = {d0} a0: linear = {m['lin']:.4e}, q_delta*q_fit/R = {mono_lin:.4e} Eh")
print(f"  robust error = {m['erob']:.4e}, q_delta^2/R = {mono_quad:.4e} Eh")

# ---------------- water, RHF/cc-pVDZ, cc-pVDZ-JKFIT ----------------
roh, ang = 1.81, 104.5
h = radians(ang/2)
atoms = [('O', (0, 0, 0)), ('H', (roh*sin(h), 0, roh*cos(h))), ('H', (-roh*sin(h), 0, roh*cos(h)))]
mol = gto.M(atom=atoms, unit='Bohr', basis='cc-pvdz', verbose=0)
aux = gto.M(atom=atoms, unit='Bohr', basis='cc-pvdz-jkfit', verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-10
e_rhf = mf.kernel()
assert mf.converged
G, B, V = integrals(mol, aux)
sets, idx = pair_sets(mol, aux)
C = local_fit(V, B, sets, idx)
Cg = np.linalg.solve(V, B)
G_nr = C.T @ V @ C
G_rob = B.T @ C + C.T @ B - G_nr
G_gl = B.T @ Cg
cd = df.incore.cholesky_eri(mol, auxmol=aux)
assert np.abs(cd.T @ cd - G_gl).max() < 1e-8
print(f"water: r_OH = {roh} a0, angle = {ang} deg, E_RHF = {e_rhf:.6f} Eh")
print(f"n_AO = {mol.nao}, pairs = {len(sets)}, n_aux = {aux.nao}, aux on O/H = {len(idx[frozenset((0,))])}/{len(idx[frozenset((1,))])}")

# residuals point by point, Coulomb products by quadrature with potentials
ii, jj = np.tril_indices(mol.nao)
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
D_q = np.zeros_like(B.T)
Q_q = np.zeros_like(G)
for p0 in range(0, len(grid.weights), 2000):
    xyz, w = grid.coords[p0:p0+2000], grid.weights[p0:p0+2000]
    ao = mol.eval_gto('GTOval_sph', xyz)
    delta = (ao[:, ii]*ao[:, jj] - aux.eval_gto('GTOval_sph', xyz) @ C)*w[:, None]
    v_aux = gto.mole.intor_cross('int2c2e', aux, gto.fakemol_for_charges(xyz)).T
    v_delta = mol.intor('int1e_grids', grids=xyz)[:, ii, jj] - v_aux @ C
    D_q += delta.T @ v_aux
    Q_q += delta.T @ v_delta
L_q = D_q @ C
inset = np.zeros(D_q.shape, bool)
for n, s in enumerate(sets):
    inset[n, idx[s]] = True
out_max, in_max = np.abs(D_q[~inset]).max(), np.abs(D_q[inset]).max()
assert in_max < 0.02*out_max                     # tolerances here: grid accuracy
err_nr, err_rob, err_gl = G - G_nr, G - G_rob, G - G_gl
dn, dr = np.abs(err_nr - L_q - L_q.T - Q_q).max(), np.abs(err_rob - Q_q).max()
assert dn < 0.02*np.abs(err_nr).max() and dr < 0.02*np.abs(err_rob).max()
print(f"grid points = {len(grid.weights)}; max|(delta|P)| own atoms = {in_max:.1e}, other atoms = {out_max:.3e} a.u.")
print(f"identity vs quadrature, max deviation: nonrobust {dn:.1e}, robust {dr:.1e} Eh")
print(f"max|G error|: global {np.abs(err_gl).max():.3e}, nonrobust {np.abs(err_nr).max():.3e}, robust {np.abs(err_rob).max():.3e} Eh")

# selection rule and bounds
L = B.T @ C - G_nr
sub = np.array([[t <= s for t in sets] for s in sets])
same = sub & sub.T
assert np.abs(L[sub]).max() < 1e-9 and np.abs(L[~sub]).max() > 1e-5
assert np.abs((G_rob - G_nr)[same]).max() < 1e-9
one = np.array([[s == {0} and t == {0, 1} for t in sets] for s in sets])
assert np.abs(L[one]).max() > 1e-7
print(f"max|(delta_ij|fit_kl)|: KL in IJ {np.abs(L[sub]).max():.1e}, otherwise {np.abs(L[~sub]).max():.3e} Eh")
print(f"max|(delta_OO|fit_OH)| = {np.abs(L[one]).max():.3e} Eh")
nrm = np.sqrt(np.clip(np.diag(err_rob), 0, None))
quad_bound = np.outer(nrm, nrm)
assert np.all(np.abs(err_rob) <= quad_bound + 1e-9)
viol = (np.abs(err_nr)/(quad_bound + 1e-9)).max()
assert viol > 2
VC = V @ C
for s, p in idx.items():
    dist2 = np.diag(G_nr) - np.einsum('pn,pn->n', VC[p], np.linalg.solve(V[np.ix_(p, p)], VC[p]))
    rows = [n for n, t in enumerate(sets) if t == s]
    assert np.all(np.abs(L[rows]) <= np.outer(nrm[rows], np.sqrt(np.clip(dist2, 0, None))) + 1e-7)
print(f"max |delta_ij| = {nrm.max():.3e} Eh^1/2; max nonrobust error/quadratic bound = {viol:.3g}")

# overlap-metric local coefficients: larger residual, robust error still a Gram matrix
B1 = np.ascontiguousarray(df.incore.aux_e2(mol, aux, 'int3c1e', aosym='s2ij').T)
Co = local_fit(aux.intor('int1e_ovlp'), B1, sets, idx)
err_o = G - (B.T @ Co + Co.T @ B - Co.T @ V @ Co)
assert np.all(np.diag(err_o) >= np.diag(err_rob) - 1e-10)
assert np.linalg.eigvalsh(err_o)[0] > -1e-8
print(f"sum |delta_ij|^2: Coulomb local {np.trace(err_rob):.4e}, overlap local {np.trace(err_o):.4e}, global {np.trace(err_gl):.4e} Eh")

# relation to the global fit and spectra (packed pairs i >= j)
H = (Cg - C).T @ V @ (Cg - C)
assert np.abs(G_gl - G_rob - H).max() < 1e-8
lo = lambda M: np.linalg.eigvalsh((M + M.T)/2)[0]
hmax = np.linalg.eigvalsh(H)[-1]
assert lo(G_nr) > -1e-9 and lo(G) > -1e-9 and lo(err_rob) > -1e-9 and lo(err_gl) > -1e-8
assert -hmax - 1e-9 <= lo(G_rob) < -1e-7
nneg = int((np.linalg.eigvalsh((G_rob + G_rob.T)/2) < -1e-8).sum())
print(f"lowest eigenvalue: robust {lo(G_rob):.3e}, nonrobust {lo(G_nr):.1e} Eh; max eig(eta|eta') = {hmax:.3e} Eh")
print(f"robust eigenvalues below -1e-8 Eh: {nneg}")

# energies at fixed RHF orbitals
co = mf.mo_coeff[:, mf.mo_occ > 0]
T = np.einsum('na,nb->nab', co[ii], co[jj])
T = (T + T.transpose(0, 2, 1)*(ii != jj)[:, None, None]).reshape(len(ii), -1)
dm = mf.make_rdm1()
dv = dm[ii, jj]*np.where(ii == jj, 1.0, 2.0)
Ex = lambda M: -np.sum(T*(M @ T))
EJ = lambda M: 0.5*dv @ M @ dv
vj, vk = mf.get_jk(mol, dm)
assert abs(Ex(G) + 0.25*np.sum(dm*vk)) < 1e-8 and abs(EJ(G) - 0.5*np.sum(dm*vj)) < 1e-8
x_gl, x_nr, x_rob = Ex(G_gl) - Ex(G), Ex(G_nr) - Ex(G), Ex(G_rob) - Ex(G)
j_gl, j_nr, j_rob = EJ(G_gl) - EJ(G), EJ(G_nr) - EJ(G), EJ(G_rob) - EJ(G)
assert x_rob >= x_gl > 0 and j_rob <= j_gl < 0
lin_q, quad_q = -2*Ex(L_q), -Ex(Q_q)
assert abs(quad_q/x_rob - 1) < 0.02
assert abs(lin_q + quad_q - x_nr) < 5e-5         # grid error of charges weighted by core potentials
assert abs(-EJ(Q_q)/j_rob - 1) < 0.05
print(f"E_x = {Ex(G):.6f} Eh, E_J = {EJ(G):.6f} Eh (four-centre)")
for name, a, b in (("global", x_gl, j_gl), ("nonrobust", x_nr, j_nr), ("robust", x_rob, j_rob)):
    print(f"{name}: dE_x = {a:.4e} Eh = {a*EV*1e3:.3f} meV, dE_J = {b:.4e} Eh = {b*EV*1e3:.3f} meV")
print(f"E_x terms, integrals: 2 sum(delta|fit) = {x_nr - x_rob:.4e}, sum|delta|^2 = {x_rob:.4e} Eh")
print(f"E_x terms, quadrature: 2 sum(delta|fit) = {lin_q:.4e}, sum|delta|^2 = {quad_q:.4e} Eh")
print(f"E_x: sum|eta|^2 = {-Ex(H):.4e} Eh")
print("ALL CHECKS PASSED")
```

Printed output:

```
model: alpha = 1.0 a0^-2, R = 3.0 a0, F(0) = 1.128379 Eh
F(R) = 0.333326 Eh, F_zz = -0.037021 Eh/a0^2, F_zzzz = 0.036928 Eh/a0^4
bracket linear = -0.023150 Eh/a0^2, bracket quadratic = 0.002120 Eh/a0^4
d = 0.5 a0: F(d/2) = 1.105306 Eh, F(d) = 1.041000 Eh
  S = 0.882497, c = 0.449635, q_delta = -0.016773, |delta|^2 = 1.6087e-03 Eh
  exact = 0.259595 Eh, (delta|fit') = -4.1080e-03 Eh
  exact-nonrobust = -8.1286e-03 Eh = -2.2119e-01 eV
  exact-robust = 8.7405e-05 Eh = 2.3784e-03 eV
d = 0.1 a0: |delta|^2 = 3.4079e-06, err nonrob = -4.5657e-04, err rob = 2.0856e-07 Eh
  integral/leading formula (q, |delta|^2, linear, quadratic): [0.99642 0.99835 0.99649 0.99341]
d = 0.05 a0: |delta|^2 = 2.1486e-07, err nonrob = -1.1534e-04, err rob = 1.3198e-08 Eh
  integral/leading formula (q, |delta|^2, linear, quadratic): [0.9991  0.99959 0.99912 0.99835]
slope of ln|error| vs ln|delta|: nonrobust = 0.9956, robust = 1.9973
R = 40.0 a0, d = 0.5 a0: linear = -3.7669e-04, q_delta*q_fit/R = -3.7709e-04 Eh
  robust error = 7.0188e-06, q_delta^2/R = 7.0335e-06 Eh
water: r_OH = 1.81 a0, angle = 104.5 deg, E_RHF = -76.026770 Eh
n_AO = 24, pairs = 300, n_aux = 116, aux on O/H = 70/23
grid points = 33704; max|(delta|P)| own atoms = 3.1e-06, other atoms = 3.466e-02 a.u.
identity vs quadrature, max deviation: nonrobust 1.3e-06, robust 3.2e-07 Eh
max|G error|: global 2.449e-02, nonrobust 2.678e-02, robust 2.678e-02 Eh
max|(delta_ij|fit_kl)|: KL in IJ 1.7e-15, otherwise 1.025e-02 Eh
max|(delta_OO|fit_OH)| = 3.603e-03 Eh
max |delta_ij| = 1.636e-01 Eh^1/2; max nonrobust error/quadratic bound = 1.19e+03
sum |delta_ij|^2: Coulomb local 3.7983e-01, overlap local 4.7920e-01, global 2.7675e-01 Eh
lowest eigenvalue: robust -1.017e-02, nonrobust -1.1e-15 Eh; max eig(eta|eta') = 2.683e-02 Eh
robust eigenvalues below -1e-8 Eh: 75
E_x = -8.976106 Eh, E_J = 46.900977 Eh (four-centre)
global: dE_x = 5.0218e-05 Eh = 1.367 meV, dE_J = -2.9299e-05 Eh = -0.797 meV
nonrobust: dE_x = 5.3545e-04 Eh = 14.570 meV, dE_J = 1.8085e-03 Eh = 49.211 meV
robust: dE_x = 6.5776e-05 Eh = 1.790 meV, dE_J = -3.4665e-05 Eh = -0.943 meV
E_x terms, integrals: 2 sum(delta|fit) = 4.6968e-04, sum|delta|^2 = 6.5776e-05 Eh
E_x terms, quadrature: 2 sum(delta|fit) = 4.6978e-04, sum|delta|^2 = 6.5777e-05 Eh
E_x: sum|eta|^2 = 1.5558e-05 Eh
ALL CHECKS PASSED
```
